# Mean Leakage of a Transistor with a Rough Gate: a numerical check

```python
"""
Result under test: parallel slices leaking as exp(-L/decay), with Gaussian
gate length L of standard deviation sigma, have mean leakage multiplied by
exp(sigma^2 / (2 decay^2)) relative to a straight gate of equal mean length.
For sigma = 2 nm and decay = 4 nm this is a rise of about 13 percent.

Symbols: mean_length, width, corr_length (correlation length along the gate),
sigma and decay are in nm; energies are in eV; temperatures are in K.
"Penalty" means mean leakage divided by straight-gate leakage.
Device parameters are rough typical values for a planar silicon transistor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import erfcx, expit
from scipy.stats import norm

sigma, decay = 2.0, 4.0
mean_length, width, corr_length = 30.0, 200.0, 20.0
temperature, use_temperature = 300.0, 358.0
ideality, barrier = 1.4, 0.4
coupling_length, rolloff_length = 5.0, 10.0
light_mass, heavy_mass = 0.19, 0.92
k_ev = const.k / const.e
kT = k_ev * temperature


def percent(ratio):
    return 100.0 * (ratio - 1.0)


def penalty_formula(sd, dec):
    return np.exp(sd**2 / (2.0 * dec**2))


def gaussian_average(function, sd=sigma):
    """Average of function(L) over Gaussian L, cut at ten deviations."""
    x = np.linspace(-10.0 * sd, 10.0 * sd, 2001)
    return trapezoid(function(mean_length + x) * norm.pdf(x, scale=sd), x)


def relative_leakage(length):
    return np.exp(-(length - mean_length) / decay)


# Mean leakage from its definition, against the closed form.
penalty = penalty_formula(sigma, decay)
penalty_quad = gaussian_average(relative_leakage)
assert abs(penalty_quad - penalty) < 1e-9
assert 12.5 < percent(penalty_quad) < 13.5

# Which slices carry the leakage.
weighted_length = gaussian_average(
    lambda length: length * relative_leakage(length)) / penalty_quad
assert abs(weighted_length - (mean_length - sigma**2 / decay)) < 1e-8
short_share = quad(lambda x: np.exp(-x / decay) * norm.pdf(x, scale=sigma),
                   -10 * sigma, 0.0, epsabs=1e-12)[0] / penalty_quad
assert abs(short_share - norm.cdf(sigma / decay)) < 1e-9
equivalent_length = mean_length - sigma**2 / (2 * decay)
assert abs(relative_leakage(equivalent_length) - penalty_quad) < 1e-9
negative_share = norm.cdf(-(mean_length - sigma**2 / decay) / sigma)
assert negative_share < 1e-20

# Second-order estimate and a non-Gaussian length distribution.
second_order = 1.0 + sigma**2 / (2 * decay**2)
half_range = np.sqrt(3.0) * sigma
uniform_penalty = quad(lambda x: np.exp(-x / decay) / (2 * half_range),
                       -half_range, half_range)[0]
a = half_range / decay
assert abs(uniform_penalty - np.sinh(a) / a) < 1e-10

# Two rough edges: average over both edge positions.
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def two_edge_penalty(edge_sd, correlation):
    left = edge_sd * nodes[:, None]
    right = edge_sd * (correlation * nodes[:, None]
                       + np.sqrt(1 - correlation**2) * nodes[None, :])
    return np.sum(weights[:, None] * weights[None, :]
                  * np.exp(-(right - left) / decay))


for correlation in (0.0, 0.5, -0.4):
    length_sd = sigma * np.sqrt(2 * (1 - correlation))
    assert abs(two_edge_penalty(sigma, correlation)
               - penalty_formula(length_sd, decay)) < 1e-9
edge_sd_needed = sigma / np.sqrt(2.0)
assert abs(two_edge_penalty(edge_sd_needed, 0.0) - penalty_quad) < 1e-9
misread_edge = two_edge_penalty(sigma, 0.0)
misread_three_sigma = gaussian_average(relative_leakage, sigma / 3.0)

# Simulated devices with exponentially correlated gate length.
rng = np.random.default_rng(12345)
device_count, slice_width = 40000, 1.0
slice_count = int(width / slice_width)


def simulate_devices(correlation_length):
    memory = np.exp(-slice_width / correlation_length)
    deviation = sigma * rng.standard_normal(device_count)
    total = np.zeros(device_count)
    for _ in range(slice_count):
        total += np.exp(-deviation / decay)
        deviation = (memory * deviation + sigma * np.sqrt(1 - memory**2)
                     * rng.standard_normal(device_count))
    return total / slice_count


def spread_formula(correlation_length):
    def integrand(t):
        covariance = sigma**2 * np.exp(-t / correlation_length)
        return (1 - t / width) * np.expm1(covariance / decay**2)
    return np.sqrt(2.0 / width * quad(integrand, 0.0, width)[0])


simulation = {}
for xi in (5.0, corr_length, 100.0):
    leakage = simulate_devices(xi)
    error = leakage.std() / np.sqrt(device_count)
    spread = leakage.std() / leakage.mean()
    assert abs(leakage.mean() - penalty) < 5 * error
    # Sampling noise and the finite slice width stay well below 3 percent.
    assert abs(spread / spread_formula(xi) - 1) < 0.03
    simulation[xi] = (leakage.mean(), error, spread, np.median(leakage))
assert simulation[5.0][2] < simulation[corr_length][2] < simulation[100.0][2]

# Coupling between slices: variance left after smoothing, from the spectrum.
def smoothed_spectrum(q):
    return (2 / np.pi) / (1 + q**2) * np.exp(
        -(q * coupling_length / corr_length)**2)


variance_left = quad(smoothed_spectrum, 0.0, np.inf)[0]
assert abs(variance_left - erfcx(coupling_length / corr_length)) < 1e-7
coupled_penalty = gaussian_average(relative_leakage,
                                   sigma * np.sqrt(variance_left))

# Threshold roll-off whose local slope reproduces the chosen decay length.
threshold_slope = ideality * kT / decay
rolloff_at_mean = threshold_slope * rolloff_length


def rolloff_leakage(length):
    threshold = -rolloff_at_mean * np.exp(
        -(length - mean_length) / rolloff_length)
    return np.exp(-(threshold + rolloff_at_mean) / (ideality * kT))


step = 1e-3
local_slope = (np.log(rolloff_leakage(mean_length + step))
               - np.log(rolloff_leakage(mean_length - step))) / (2 * step)
assert abs(local_slope + 1 / decay) < 1e-6
small_sd = 0.1
small_rise = gaussian_average(rolloff_leakage, small_sd) - 1
rolloff_coefficient = 0.5 * (1 / decay**2 + 1 / (decay * rolloff_length))
assert abs(small_rise / (small_sd**2 * rolloff_coefficient) - 1) < 5e-3
rolloff_second_order = 1 + sigma**2 * rolloff_coefficient
rolloff_penalty = gaussian_average(rolloff_leakage)

# Temperature of use, at fixed threshold slope.
hot_penalty = gaussian_average(lambda length: np.exp(
    -threshold_slope * (length - mean_length)
    / (ideality * k_ev * use_temperature)))
hot_decay = decay * use_temperature / temperature
assert abs(hot_penalty - penalty_formula(sigma, hot_decay)) < 1e-9


# Tunnelling, with the transmission of an unbounded parabolic barrier. Its
# curvature is that of a parabola cut off at base length L; reflection at the
# feet of such a cut barrier is left out.
def barrier_quantum(length, mass):
    omega = np.sqrt(8 * barrier * const.e / (mass * const.m_e)) / (
        length * 1e-9)
    return const.hbar * omega / const.e


def tunnelling_enhancement(length, mass):
    """Thermal current with tunnelling divided by the classical current."""
    length = np.atleast_1d(length)
    energy = np.linspace(0.0, barrier + 1.0, 2801)
    quantum = barrier_quantum(length, mass)[:, None]
    transmission = expit(2 * np.pi * (energy - barrier) / quantum)
    supply = np.exp(-(energy - barrier) / kT)
    return trapezoid(transmission * supply, energy, axis=1) / kT


tunnelling = {}
for mass in (light_mass, heavy_mass):
    at_mean = tunnelling_enhancement(mean_length, mass)[0]
    u = barrier_quantum(mean_length, mass) / (2 * kT)
    assert abs(at_mean - u / np.sin(u)) < 1e-4
    with_tunnelling = gaussian_average(
        lambda length: relative_leakage(length)
        * tunnelling_enhancement(length, mass)) / at_mean
    assert with_tunnelling > penalty
    tunnelling[mass] = (at_mean, with_tunnelling)
assert tunnelling[light_mass][1] > tunnelling[heavy_mass][1]

# Degeneracy: Fermi-Dirac supply above the barrier against Boltzmann.
boltzmann = np.exp(-barrier / kT)
fermi_supply = quad(lambda y: 1 / (np.exp(y) + boltzmann), 0.0, 60.0,
                    epsabs=1e-13, epsrel=1e-12)[0]
degeneracy_error = fermi_supply - 1.0
assert abs(degeneracy_error + boltzmann / 2) < 1e-10


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("gate-length deviation sigma", sigma, "nm")
show("leakage decay length", decay, "nm")
show("mean gate length", mean_length, "nm")
show("gate width", width, "nm")
show("correlation length", corr_length, "nm")
show("reference temperature", temperature, "K")
show("thermal energy at reference temperature", kT, "eV")
show("exponent sigma^2/(2 decay^2)", sigma**2 / (2 * decay**2))
show("penalty, closed form", penalty, digits=6)
show("penalty, quadrature", penalty_quad, digits=6)
show("rise in mean leakage", percent(penalty_quad), "%")
show("rise, second order", percent(second_order), "%")
show("rise, uniform distribution", percent(uniform_penalty), "%")
show("leakage-weighted mean length", weighted_length, "nm")
show("equivalent straight-gate length", equivalent_length, "nm")
show("leakage share of slices below mean", 100 * short_share, "%")
show("leakage share of negative lengths", negative_share, digits=2)
show("edge deviation giving sigma, independent edges", edge_sd_needed, "nm")
show("rise if 2 nm is each edge's deviation", percent(misread_edge), "%")
show("rise if 2 nm is three sigma", percent(misread_three_sigma), "%")
show("simulated devices per case", device_count, digits=6)
show("simulated slice width", slice_width, "nm")
for xi, (mean, error, spread, median) in simulation.items():
    print(f"simulation, correlation length {xi:.0f} nm: "
          f"mean {mean:.4f} +/- {error:.4f}, median {median:.4f}")
    print(f"  device spread/mean: simulated {100 * spread:.1f} %, "
          f"formula {100 * spread_formula(xi):.1f} %")
show("slice-coupling length", coupling_length, "nm")
show("variance fraction left by coupling", variance_left)
show("rise with slice coupling", percent(coupled_penalty), "%", 3)
show("subthreshold ideality", ideality)
show("threshold slope", threshold_slope, "eV/nm", 3)
show("roll-off length", rolloff_length, "nm")
show("threshold roll-off at mean length", rolloff_at_mean, "eV", 3)
show("rise with roll-off, second order", percent(rolloff_second_order), "%")
show("rise with roll-off, full average", percent(rolloff_penalty), "%", 3)
show("temperature of use", use_temperature, "K")
show("decay length at temperature of use", hot_decay, "nm", 3)
show("rise at temperature of use", percent(hot_penalty), "%", 3)
show("source barrier", barrier, "eV")
for mass, (at_mean, with_tunnelling) in tunnelling.items():
    print(f"mass {mass:.2f} electron masses: tunnelling adds "
          f"{percent(at_mean):.2f} % to straight-gate leakage")
    print(f"  roughness rise with tunnelling: "
          f"{percent(with_tunnelling):.2f} %")
show("relative degeneracy correction", degeneracy_error, digits=2)
print("every check passed")
```

Printed output:

```
gate-length deviation sigma: 2 nm
leakage decay length: 4 nm
mean gate length: 30 nm
gate width: 200 nm
correlation length: 20 nm
reference temperature: 300 K
thermal energy at reference temperature: 0.02585 eV
exponent sigma^2/(2 decay^2): 0.125
penalty, closed form: 1.13315
penalty, quadrature: 1.13315
rise in mean leakage: 13.31 %
rise, second order: 12.5 %
rise, uniform distribution: 12.98 %
leakage-weighted mean length: 29 nm
equivalent straight-gate length: 29.5 nm
leakage share of slices below mean: 69.15 %
leakage share of negative lengths: 6.1e-48
edge deviation giving sigma, independent edges: 1.414 nm
rise if 2 nm is each edge's deviation: 28.4 %
rise if 2 nm is three sigma: 1.399 %
simulated devices per case: 40000
simulated slice width: 1 nm
simulation, correlation length 5 nm: mean 1.1338 +/- 0.0006, median 1.1268
  device spread/mean: simulated 11.4 %, formula 11.4 %
simulation, correlation length 20 nm: mean 1.1353 +/- 0.0012, median 1.1075
  device spread/mean: simulated 21.9 %, formula 21.9 %
simulation, correlation length 100 nm: mean 1.1302 +/- 0.0022, median 1.0497
  device spread/mean: simulated 39.8 %, formula 39.3 %
slice-coupling length: 5 nm
variance fraction left by coupling: 0.7703
rise with slice coupling: 10.1 %
subthreshold ideality: 1.4
threshold slope: 0.00905 eV/nm
roll-off length: 10 nm
threshold roll-off at mean length: 0.0905 eV
rise with roll-off, second order: 17.5 %
rise with roll-off, full average: 22.1 %
temperature of use: 358 K
decay length at temperature of use: 4.77 nm
rise at temperature of use: 9.17 %
source barrier: 0.4 eV
mass 0.19 electron masses: tunnelling adds 9.48 % to straight-gate leakage
  roughness rise with tunnelling: 14.23 %
mass 0.92 electron masses: tunnelling adds 1.86 % to straight-gate leakage
  roughness rise with tunnelling: 13.50 %
relative degeneracy correction: -9.5e-08
every check passed
```
